# Why saturating defect generation can leave some oxides unbroken forever: a numerical check

```python
# Result under test: an oxide with N independent columns of n cells, whose
# defects are permanent and reach each cell with final probability pmax,
# never breaks down with probability (1 - pmax**n)**N.
# Breakdown = first time that all n cells of one column are defective.
# tau = conversion time of a precursor; p(t) = pmax*(1 - exp(-t/tau)).
# Contrast: defects that heal (rate r) and form again (rate g) have the same
# p(t) but leave no permanent survivors.
import itertools
from fractions import Fraction
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.ndimage import label, generate_binary_structure

rng = np.random.default_rng(2718)

# ---------- example parameters (rough, thin SiO2 gate oxide) ----------
cell_nm = 1.0
thickness_nm = 3.0
side_nm = 100.0
pmax = 0.04
tau = 1000.0            # s
field_MV_cm = 10.0
barrier_eV = 3.0
mass_ratio = 0.5
n = round(thickness_nm / cell_nm)
L = round(side_nm / cell_nm)
N = L * L


def occupation(t):
    return -pmax * np.expm1(-t / tau)


def survival(p, cells, columns):
    return np.exp(columns * np.log1p(-p**cells))


S_inf = survival(pmax, n, N)

# ---------- exact enumeration of every pattern of a small device ----------
p_small = Fraction(2, 5)
total = Fraction(0)
for pattern in itertools.product((0, 1), repeat=6):
    columns = (pattern[0:2], pattern[2:4], pattern[4:6])
    if not any(all(c) for c in columns):
        k = sum(pattern)
        total += p_small**k * (1 - p_small)**(6 - k)
assert total == (1 - p_small**2)**3

# ---------- simulation of precursors and conversion times ----------
devices = 4000
fail_time = np.full(devices, np.inf)
near_full = 0
for d in range(devices):
    precursor = rng.random((n, N), dtype=np.float32) < pmax
    count = precursor.sum(axis=0)
    near_full += np.count_nonzero(count == n - 1)
    full = np.count_nonzero(count == n)
    if full:
        fail_time[d] = rng.exponential(tau, (n, full)).max(axis=0).min()
near_full_mc = near_full / devices
near_full_formula = N * n * pmax**(n - 1) * (1 - pmax)
assert abs(near_full_mc / near_full_formula - 1) < 0.02


def sampling_tolerance(prob, samples):
    return 4 * np.sqrt(prob * (1 - prob) / samples)


S_mc = np.mean(np.isinf(fail_time))
assert abs(S_mc - S_inf) < sampling_tolerance(S_inf, devices)
for t in (0.5 * tau, tau, 2 * tau):
    expected = survival(occupation(t), n, N)
    assert abs(np.mean(fail_time > t) - expected) < sampling_tolerance(
        expected, devices)


# ---------- failure quantile and area needed for a median ----------
def quantile_time(failed):
    p_needed = (-np.expm1(np.log1p(-failed) / N))**(1 / n)
    return -tau * np.log1p(-p_needed / pmax) if p_needed < pmax else np.inf


t10 = quantile_time(0.10)
assert abs(np.mean(fail_time <= t10) - 0.10) < sampling_tolerance(0.1, devices)
assert np.isinf(quantile_time(0.50)) and np.median(fail_time) == np.inf
N_median = np.log(2) / -np.log1p(-pmax**n)
area_median = N_median * cell_nm**2


# ---------- slope of the Weibull plot ----------
def weibull_ordinate(t):
    return np.log(-N * np.log1p(-occupation(t)**n))


def slope_formula(x):
    return n * x / np.expm1(x)


slopes = {}
for x in (0.01, 1.0, 5.0):
    h = 1e-4
    slopes[x] = (weibull_ordinate(x * tau * np.exp(h))
                 - weibull_ordinate(x * tau * np.exp(-h))) / (2 * h)
    assert abs(slopes[x] / slope_formula(x) - 1) < 2e-4
t90_line = tau * (np.log(10) / (N * pmax**n))**(1 / n)
S_at_t90_line = survival(occupation(t90_line), n, N)


# ---------- switching defects: number of defective cells in a column ----------
def generator(g, r, absorbing):
    Q = np.zeros((n + 1, n + 1))
    for k in range(n + 1):
        if absorbing and k == n:
            continue
        if k < n:
            Q[k, k + 1] = (n - k) * g
        if k > 0:
            Q[k, k - 1] = k * r
        Q[k, k] = -Q[k].sum()
    return Q


g = pmax / tau
r = (1 - pmax) / tau
fresh = np.eye(n + 1)[0]
for t in (0.3 * tau, tau, 4 * tau):
    dist = fresh @ expm(generator(g, r, False) * t)
    assert abs(dist @ np.arange(n + 1) / n - occupation(t)) < 1e-12
    assert abs(dist[n] - occupation(t)**n) < 1e-12

switching = {}
for multiple in (1, 3, 10):
    dist = fresh @ expm(generator(g, r, True) * multiple * tau)
    switching[multiple] = np.exp(N * np.log1p(-dist[n]))
assert switching[10] < 1e-5 < S_inf


def decay_rate(p):
    Q = generator(p / tau, (1 - p) / tau, True)[:n, :n]
    return np.min(-np.linalg.eigvals(Q).real)


def entry_rate(p):
    return n * p**n * (1 - p) / tau


ratio = decay_rate(pmax) / entry_rate(pmax)
ratio_dilute = decay_rate(pmax / 10) / entry_rate(pmax / 10)
assert abs(ratio - 1) < 0.05          # repeated entries are of order p
assert abs(ratio_dilute - 1) < 0.005  # and vanish as p becomes small

# slow healing after the plateau has been reached
years = 10.0
allowed_loss_exponent = 0.1
healing_time = N * n * pmax**n * years / allowed_loss_exponent   # years
r_slow = 1 / healing_time
g_slow = r_slow * pmax / (1 - pmax)
start = np.array([1.0])
for _ in range(n):
    start = np.convolve(start, [1 - pmax, pmax])
start[n] = 0.0
start /= start.sum()
dist = start @ expm(generator(g_slow, r_slow, True) * years)
kept = np.exp(N * np.log1p(-dist[n]))
assert abs(kept - np.exp(-allowed_loss_exponent)) < 0.005


# ---------- sideways links on the three-dimensional lattice ----------
def lattice_survival(p, connectivity, samples):
    structure = generate_binary_structure(3, connectivity)
    alive = 0
    for _ in range(samples):
        occupied = rng.random((n, L, L), dtype=np.float32) < p
        clusters, number = label(occupied, structure)
        touches_top = np.zeros(number + 1, dtype=bool)
        touches_top[clusters[0]] = True
        touches_top[0] = False
        alive += not touches_top[clusters[-1]].any()
    return alive / samples


S_face = lattice_survival(pmax, 1, 3000)
S_face_estimate = np.exp(-N * pmax**3 * (1 + 4 * pmax))
assert n == 3
assert abs(S_face - S_face_estimate) < sampling_tolerance(S_face_estimate, 3000)
corner_samples = 300
S_corner = lattice_survival(pmax, 3, corner_samples)
assert S_corner < 0.02
p_corner = pmax / 9**((n - 1) / n)
S_corner_low = lattice_survival(p_corner, 3, 2000)
S_corner_estimate = np.exp(-N * 9**(n - 1) * p_corner**n)
# paths that share cells and open edges shift the leading estimate
assert abs(S_corner_low - S_corner_estimate) < 0.08

# ---------- spread of pmax, thin spots, tunnelling ----------
z, w = np.polynomial.hermite_e.hermegauss(40)
p_spread = np.clip(pmax * (1 + 0.10 * z), 0, 0.9)
S_spread = np.sum(w * survival(p_spread, n, N)) / np.sqrt(2 * np.pi)
thin = 0.05
S_thin = survival(pmax, n, (1 - thin) * N) * survival(pmax, n - 1, thin * N)


def kappa(x_nm):
    energy = max(barrier_eV - 0.1 * field_MV_cm * x_nm, 0.0) * const.e
    return np.sqrt(2 * mass_ratio * const.m_e * energy) / const.hbar * 1e-9


gap_factor = np.exp(-2 * quad(kappa, 0, cell_nm)[0])

# ---------- output ----------
print(f"thickness = {thickness_nm:.1f} nm, cell edge = {cell_nm:.1f} nm")
print(f"cells per column n = {n}, columns N = {N}")
print(f"device area = {side_nm**2:.0f} nm^2 = {side_nm**2*1e-6:.3f} um^2")
print(f"pmax = {pmax:.3f}, tau = {tau:.0f} s")
print(f"defective cells per volume = {pmax/(cell_nm*1e-7)**3:.2e} cm^-3")
print(f"field = {field_MV_cm:.1f} MV/cm, "
      f"voltage = {0.1*field_MV_cm*thickness_nm:.1f} V")
print(f"full-column probability pmax^n = {pmax**n:.3e}")
print(f"mean number of full columns = {N*pmax**n:.3f}")
print(f"surviving fraction, formula = {S_inf:.4f}")
print(f"surviving fraction, exp(-N pmax^n) = {np.exp(-N*pmax**n):.4f}")
print(f"surviving fraction, {devices} simulated = {S_mc:.4f}")
for factor in (10, 100):
    print(f"survivors at {factor} x area = {survival(pmax, n, factor*N):.2e}")
for cells in (2, 4):
    print(f"survivors with n = {cells}: {survival(pmax, cells, N):.3e}")
print(f"time to 10% failures = {t10:.0f} s")
print(f"smallest area with a median life = {area_median:.0f} nm^2")
for x, slope in slopes.items():
    print(f"Weibull slope at t/tau = {x:.2f}: {slope:.3f}")
print(f"straight line predicts 90% failed at {t90_line:.0f} s")
print(f"true survivors at that time = {S_at_t90_line:.4f}")
for multiple, value in switching.items():
    frozen = survival(occupation(multiple * tau), n, N)
    print(f"t = {multiple} tau: frozen {frozen:.4f}, switching {value:.3e}")
print(f"switching: device decay rate = {N*decay_rate(pmax):.3e} 1/s")
print(f"switching: entry-rate estimate = {N*entry_rate(pmax):.3e} 1/s")
print(f"decay/entry ratio at pmax = {ratio:.4f}")
print(f"decay/entry ratio at pmax/10 = {ratio_dilute:.4f}")
print(f"slow healing: defect life = {healing_time:.0f} years")
print(f"plateau fraction kept after {years:.0f} years = {kept:.4f}")
print(f"face links: survivors, lattice = {S_face:.4f}")
print(f"face links: survivors, estimate = {S_face_estimate:.4f}")
print(f"corner links: survivors in {corner_samples} devices = "
      f"{round(S_corner*corner_samples)}")
print(f"corner links: reduced pmax = {p_corner:.5f}")
print(f"reduced pmax: survivors, lattice = {S_corner_low:.4f}")
print(f"reduced pmax: survivors, estimate = {S_corner_estimate:.4f}")
print(f"10% spread of pmax: survivors = {S_spread:.4f}")
print(f"5% of columns one cell thinner: survivors = {S_thin:.4f}")
print(f"columns with one intact cell, formula = {near_full_formula:.2f}")
print(f"columns with one intact cell, simulated = {near_full_mc:.2f}")
print(f"barrier = {barrier_eV:.1f} eV, mass = {mass_ratio:.1f} m_e")
print(f"WKB factor of one intact cell at average field = {gap_factor:.2e}")
print(f"sum over such columns = {near_full_formula*gap_factor:.2e}")
print("verified")
```

Output:

```
thickness = 3.0 nm, cell edge = 1.0 nm
cells per column n = 3, columns N = 10000
device area = 10000 nm^2 = 0.010 um^2
pmax = 0.040, tau = 1000 s
defective cells per volume = 4.00e+19 cm^-3
field = 10.0 MV/cm, voltage = 3.0 V
full-column probability pmax^n = 6.400e-05
mean number of full columns = 0.640
surviving fraction, formula = 0.5273
surviving fraction, exp(-N pmax^n) = 0.5273
surviving fraction, 4000 simulated = 0.5248
survivors at 10 x area = 1.66e-03
survivors at 100 x area = 1.60e-28
survivors with n = 2: 1.111e-07
survivors with n = 4: 9.747e-01
time to 10% failures = 794 s
smallest area with a median life = 10830 nm^2
Weibull slope at t/tau = 0.01: 2.985
Weibull slope at t/tau = 1.00: 1.746
Weibull slope at t/tau = 5.00: 0.102
straight line predicts 90% failed at 1532 s
true survivors at that time = 0.7346
t = 1 tau: frozen 0.8507, switching 7.296e-01
t = 3 tau: frozen 0.5775, switching 5.325e-02
t = 10 tau: frozen 0.5273, switching 2.064e-07
switching: device decay rate = 1.804e-03 1/s
switching: entry-rate estimate = 1.843e-03 1/s
decay/entry ratio at pmax = 0.9785
decay/entry ratio at pmax/10 = 0.9980
slow healing: defect life = 192 years
plateau fraction kept after 10 years = 0.9049
face links: survivors, lattice = 0.4727
face links: survivors, estimate = 0.4760
corner links: survivors in 300 devices = 0
corner links: reduced pmax = 0.00924
reduced pmax: survivors, lattice = 0.5550
reduced pmax: survivors, estimate = 0.5273
10% spread of pmax: survivors = 0.5269
5% of columns one cell thinner: survivors = 0.2445
columns with one intact cell, formula = 46.08
columns with one intact cell, simulated = 46.16
barrier = 3.0 eV, mass = 0.5 m_e
WKB factor of one intact cell at average field = 1.08e-05
sum over such columns = 4.97e-04
verified
```
